**Shear-induced spin splitting in a zinc-blende conduction valley**

The program tests H = (C3/2) σ·(k × e), with splitting |C3| |k × e|, where k is the wavevector from Γ, σ the Pauli matrices, e = (ε_yz, ε_zx, ε_xy) the tensor shears and C3 a material constant. A group average asserts that there is one linear invariant for shear, two for general strain, and none without strain or with inversion symmetry. A 16-orbital lattice model with round parameters asserts the cross-product form of the full shear response, the eigenvalue splittings, and the interplay with the cubic Dresselhaus term. The response is also asserted to vanish, within numerical tolerance, without spin-orbit coupling and for identical atoms. Diagonalization of an eight-band model is compared with C3 = 4 P C2 Δ / [3 Eg (Eg + Δ)] for two parameter sets; here P and C2 are the momentum and shear couplings between the s and p states, Eg is the gap and Δ the valence spin-orbit splitting. For rough GaAs-like values, 0.1% shear and 3×10¹⁶ electrons per cm³, the output gives a splitting of 48 µeV along [100], and 70 and 26 µeV along the two in-plane diagonals, where the cubic term, with an assumed constant of 0.025 eV nm³, adds to or subtracts from the shear term. The lattice model gives zero for the diagonal-strain constant D, because it leaves out spin-dependent strain couplings that symmetry allows; this is not an estimate for GaAs.

## Numerical check

```python
"""Shear-induced spin splitting of the zinc-blende Gamma conduction doublet.

Result under test: H = (C3/2) sigma.(k x e), splitting = |C3| |k x e|,
with e = (eps_yz, eps_zx, eps_xy), tensor shear strains on cube axes.
k: wavevector (1/nm); sigma: Pauli matrices; C3: material constant (eV nm).
Diagonal strain: D [sigma_x k_x (eps_yy - eps_zz) + cyclic].
Cubic term without strain: gamma [sigma_x k_x (k_y^2 - k_z^2) + cyclic].
Eight-band model: C3 = 4 P C2 Delta / (3 Eg (Eg + Delta)), where P is the
s-p momentum coupling, C2 the s-p shear coupling, Eg the gap and Delta the
valence spin-orbit splitting. Energies in eV, lengths in nm.
"""
import itertools
import numpy as np
from scipy import constants as const

pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for perm in itertools.permutations(range(3)):
    levi[perm] = np.linalg.det(np.eye(3)[list(perm)])
L_dot_sigma = sum(np.kron(-1j * levi[a], pauli[a]) for a in range(3))


def shear(e):
    return np.array([[0, e[2], e[1]], [e[2], 0, e[0]], [e[1], e[0], 0]], float)


def shear_vector(eps):
    return np.array([eps[1, 2], eps[2, 0], eps[0, 1]])


# ---- Count invariants by averaging over the tetrahedral point group ----
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ np.eye(3)[list(perm)])
assert len(group) == 24


def average(operations):
    total = np.zeros((81, 81))
    for R in operations:
        total += np.linalg.det(R) * np.kron(np.kron(R, R), np.kron(R, R))
    return total / len(operations)


swap = np.eye(81).reshape(3, 3, 3, 3, 81).transpose(0, 1, 3, 2, 4)
symmetrize = (np.eye(81) + swap.reshape(81, 81)) / 2
offdiag = np.diag(np.tile((1 - np.eye(3)).ravel(), 9))
projector = average(group) @ symmetrize
count_all = np.trace(projector)
count_shear = np.trace(projector @ offdiag)
count_inversion = np.trace(average(group + [-R for R in group]) @ symmetrize)
count_unstrained = sum(np.linalg.det(R) * np.trace(R)**2 for R in group) / 24
assert abs(count_all - 2) < 1e-10
assert abs(count_shear - 1) < 1e-10
assert abs(count_inversion) < 1e-10
assert abs(count_unstrained) < 1e-10


# ---- Nearest-neighbour sp3 lattice model, round GaAs-like parameters ----
class Lattice:
    occupied = 8
    trial_orbital = 4

    def __init__(self, so=(0.14, 0.06), identical=False):
        self.a = 0.565
        self.so = so
        self.onsite = [-8.0, 1.0, -2.5, 3.5]      # s, p anion; s, p cation
        self.sp = (1.9, 2.5)                      # s_a-p_c, s_c-p_a
        if identical:
            self.onsite = [-5.25, 2.25, -5.25, 2.25]
            self.sp = (2.2, 2.2)
        self.reference = make_reference(self)

    def hamiltonian(self, k, eps):
        bonds = self.a / 4 * np.array([[1, 1, 1], [1, -1, -1],
                                       [-1, 1, -1], [-1, -1, 1]])
        internal = -0.5 * self.a / 2 * shear_vector(eps)
        d0 = self.a * np.sqrt(3) / 4
        hop = np.zeros((4, 4), complex)
        for bond in bonds:
            d = bond + eps @ bond + internal
            length = np.linalg.norm(d)
            l = d / length
            m = np.zeros((4, 4))
            m[0, 0] = -1.6
            m[0, 1:] = self.sp[0] * l
            m[1:, 0] = -self.sp[1] * l
            m[1:, 1:] = 3.8 * np.outer(l, l) - 0.8 * np.eye(3)
            hop += m * (d0 / length)**2 * np.exp(1j * (k @ d))
        sa, pa, sc, pc = self.onsite
        h = np.diag([sa, pa, pa, pa, sc, pc, pc, pc]).astype(complex)
        h[:4, 4:] = hop
        h[4:, :4] = hop.conj().T
        h = np.kron(h, np.eye(2))
        h[2:8, 2:8] += self.so[0] * L_dot_sigma
        h[10:16, 10:16] += self.so[1] * L_dot_sigma
        return h


# ---- Eight-band model with s-p shear coupling and valence shear ----
class EightBand:
    occupied = 6
    trial_orbital = 0

    def __init__(self, gap, delta, P, C2, valence_shear=-8.0):
        self.gap, self.delta, self.P, self.C2 = gap, delta, P, C2
        self.valence_shear = valence_shear
        self.reference = make_reference(self)

    def hamiltonian(self, k, eps):
        orb = np.zeros((4, 4), complex)
        v = 1j * self.P * k + self.C2 * shear_vector(eps)
        orb[0, 1:] = v
        orb[1:, 0] = v.conj()
        orb[1:, 1:] = (-(self.gap + self.delta / 3) * np.eye(3)
                       + self.valence_shear * eps * (1 - np.eye(3)))
        h = np.kron(orb, np.eye(2))
        h[2:, 2:] += self.delta / 3 * L_dot_sigma
        return h


def make_reference(model):
    """Conduction doublet at Gamma, labelled by spin up and down."""
    vec = np.linalg.eigh(model.hamiltonian(np.zeros(3), np.zeros((3, 3))))[1]
    doublet = vec[:, model.occupied:model.occupied + 2]
    i = 2 * model.trial_orbital
    ref = doublet @ doublet[i:i + 2].conj().T
    return ref / np.linalg.norm(ref, axis=0)


def doublet_data(model, k, eps):
    """Mean energy, splitting and vector b in H = mean + sigma.b."""
    val, vec = np.linalg.eigh(model.hamiltonian(np.asarray(k, float), eps))
    n = model.occupied
    u, _, vh = np.linalg.svd(model.reference.conj().T @ vec[:, n:n + 2])
    rot = u @ vh
    h = rot @ np.diag(val[n:n + 2]) @ rot.conj().T
    b = np.array([np.trace(s @ h).real / 2 for s in pauli])
    return val[n:n + 2].mean(), val[n + 1] - val[n], b


def response(model, hk=0.01, he=2e-4):
    """Mixed derivative of b by k_j and strain lm, by central differences."""
    T = np.zeros((3, 3, 3, 3))
    for j in range(3):
        k = hk * np.eye(3)[j]
        for l in range(3):
            for m in range(l, 3):
                eps = np.zeros((3, 3))
                eps[l, m] = eps[m, l] = he
                d = sum(s * t * doublet_data(model, s * k, t * eps)[2]
                        for s in (1, -1) for t in (1, -1)) / (4 * hk * he)
                T[:, j, l, m] = T[:, j, m, l] = d if l == m else d / 2
    return T


def shear_response(T):
    return 2 * np.stack([T[:, :, 1, 2], T[:, :, 2, 0], T[:, :, 0, 1]], axis=2)


lattice = Lattice()
T = response(lattice)
S = shear_response(T)
C3_lat = 2 * S[0, 1, 2]
D_lat = T[0, 0, 1, 1]
assert abs(C3_lat) > 0.01
# All 27 shear entries must follow the cross product; the whole tensor
# must lie in the space of group invariants.
shear_error = np.max(np.abs(S - C3_lat / 2 * levi)) / abs(C3_lat)
assert shear_error < 1e-3
assert np.max(np.abs(projector @ T.ravel() - T.ravel())) < 1e-3 * abs(C3_lat)
for i in range(3):
    j, l = (i + 1) % 3, (i + 2) % 3
    assert abs(T[i, i, j, j] - D_lat) < 1e-3 * abs(C3_lat)
    assert abs(T[i, i, l, l] + D_lat) < 1e-3 * abs(C3_lat)
    assert abs(T[i, i, i, i]) < 1e-3 * abs(C3_lat)

# Strain alone leaves the doublet degenerate.
assert doublet_data(lattice, np.zeros(3), shear([1e-3, 2e-3, -1e-3]))[1] < 1e-11
# Spin-orbit coupling and unlike atoms are both needed.
no_so = np.max(np.abs(response(Lattice(so=(0, 0)))))
no_asym = np.max(np.abs(response(Lattice(so=(0.1, 0.1), identical=True))))
assert no_so < 1e-5 and no_asym < 1e-5

# Eigenvalue splittings for general directions, and the silent direction.
rng = np.random.default_rng(4)
worst = 0.0
for _ in range(8):
    k = rng.normal(size=3)
    e = rng.normal(size=3)
    k *= 0.002 / np.linalg.norm(k)
    e *= 1e-4 / np.linalg.norm(e)
    gap_num = doublet_data(lattice, k, shear(e))[1]
    gap_formula = abs(C3_lat) * np.linalg.norm(np.cross(k, e))
    worst = max(worst, abs(gap_num - gap_formula) / (abs(C3_lat) * 2e-7))
assert worst < 0.01
diagonal = np.ones(3) / np.sqrt(3)
assert doublet_data(lattice, 0.02 * diagonal, shear(1e-3 * diagonal))[1] < 1e-11

# Cubic term without strain: power law, form, and interplay with shear.
zero = np.zeros((3, 3))
d110 = np.array([1, 1, 0]) / np.sqrt(2)
d1m10 = np.array([1, -1, 0]) / np.sqrt(2)
b1 = doublet_data(lattice, 0.02 * d110, zero)[2]
b2 = doublet_data(lattice, 0.04 * d110, zero)[2]
gamma_lat = 2 * np.sqrt(2) * b1[0] / 0.02**3
assert abs(b2[0] / b1[0] - 8) < 0.2
k = np.array([0.012, -0.019, 0.007])
cubic = gamma_lat * k * (np.roll(k, -1)**2 - np.roll(k, -2)**2)
assert np.allclose(doublet_data(lattice, k, zero)[2], cubic, rtol=0,
                   atol=0.02 * np.max(np.abs(cubic)))
e_mix = 1e-4
k_mix = np.sqrt(abs(C3_lat) * e_mix / (2 * abs(gamma_lat)))
lin, cub = C3_lat * e_mix * k_mix, gamma_lat * k_mix**3
for direction, sign in ((d110, 1), (d1m10, -1)):
    num = doublet_data(lattice, k_mix * direction, shear([0, 0, e_mix]))[1]
    assert abs(num - abs(lin + sign * cub)) < 0.02 * (abs(lin) + abs(cub))

# ---- Worked example: rough GaAs-like values ----
C3, gap, delta, P = 0.5, 1.5, 0.34, 1.0      # eV nm, eV, eV, eV nm
mass, gamma, permittivity = 0.067, 0.025, 13.0   # m0, eV nm^3, relative
strain, density_cm3, temperature, mobility = 1e-3, 3e16, 4.0, 5000.0
C11, C12, C44 = 120.0, 55.0, 60.0            # GPa
hbar_eVs = const.hbar / const.e
hbar2_m0 = const.hbar**2 / const.m_e / const.e * 1e18

C2 = C3 * 3 * gap * (gap + delta) / (4 * P * delta)
band8 = EightBand(gap, delta, P, C2)
S8 = shear_response(response(band8))
C3_band8 = 2 * S8[0, 1, 2]
assert np.max(np.abs(S8 - C3 / 2 * levi)) < 2e-3 * C3
# Same formula far from the example's parameters.
S_other = shear_response(response(EightBand(0.8, 0.9, 0.7, -2.0)))
C3_other = 4 * 0.7 * (-2.0) * 0.9 / (3 * 0.8 * 1.7)
assert np.max(np.abs(S_other - C3_other / 2 * levi)) < 3e-3 * abs(C3_other)

kF = (3 * np.pi**2 * density_cm3 * 1e-21)**(1 / 3)
EF = hbar2_m0 * kF**2 / (2 * mass)
split = C3 * strain * kF
period = 2 * np.pi * hbar_eVs / split
length = 2 * np.pi * hbar2_m0 / (mass * C3 * strain)
velocity = const.hbar * kF * 1e9 / (mass * const.m_e)
assert abs(velocity * period * 1e9 / length - 1) < 1e-9
tau = mass * const.m_e * mobility * 1e-4 / const.e
dress = gamma * kF**3

exact8 = doublet_data(band8, [kF, 0, 0], shear([0, 0, strain]))[1]
finite_correction = exact8 / split - 1
E0 = doublet_data(lattice, np.zeros(3), shear([0, 0, strain]))[0]
Ea = doublet_data(lattice, kF * d110, shear([0, 0, strain]))[0] - E0
Eb = doublet_data(lattice, kF * d1m10, shear([0, 0, strain]))[0] - E0
mass_anisotropy = abs(Ea - Eb) / ((Ea + Eb) / 2)
stress = 4 * C44 * strain                    # uniaxial along [110], GPa
stiff = (C11 - C12) * np.eye(3) + C12 * np.ones((3, 3))
diag_strain = np.linalg.solve(stiff, [stress / 2, stress / 2, 0])
diag_diff = diag_strain[1] - diag_strain[2]
D_ratio = abs(D_lat / C3_lat)
diag_split = 2 * D_ratio * C3 * abs(diag_diff) * kF
bohr = const.physical_constants['Bohr radius'][0] * 1e9 * permittivity / mass
mott = (density_cm3 * 1e-21)**(1 / 3) * bohr

print(f"Invariants, all strains / shear only: {count_all:.0f} / {count_shear:.0f}")
print(f"Invariants with inversion / no strain: {abs(count_inversion):.0f} / "
      f"{abs(count_unstrained):.0f}")
print("LATTICE MODEL (round parameters)")
print(f"C3: {C3_lat:.4f} eV nm")
print(f"D: {D_lat:.4f} eV nm")
print(f"gamma: {gamma_lat:.5f} eV nm^3")
print(f"Largest shear-tensor misfit / |C3|: {shear_error:.1e}")
print(f"Largest splitting misfit / (|C3| |k| |e|): {worst:.1e}")
print(f"Largest response, no spin-orbit: {no_so:.1e} eV nm")
print(f"Largest response, identical atoms: {no_asym:.1e} eV nm")
print("EXAMPLE INPUTS (rough GaAs-like values)")
print(f"C3: {C3:.2f} eV nm; gamma: {gamma:.3f} eV nm^3")
print(f"Eg: {gap:.2f} eV; Delta: {delta:.2f} eV; P: {P:.2f} eV nm")
print(f"Mass: {mass:.3f} m0; relative permittivity: {permittivity:.0f}")
print(f"Shear eps_xy: {100 * strain:.2f} %; density: {density_cm3:.1e} cm^-3")
print(f"Temperature: {temperature:.0f} K; mobility: {mobility:.0f} cm2/Vs")
print(f"C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print("EXAMPLE RESULTS")
print(f"C2 needed in eight-band model: {C2:.3f} eV")
print(f"C3 from eight-band diagonalization: {C3_band8:.4f} eV nm")
print(f"Fermi wavevector: {kF:.4f} nm^-1")
print(f"Fermi energy: {EF * 1e3:.2f} meV")
print(f"Shear splitting, k along [100]: {split * 1e6:.1f} ueV")
print(f"The same splitting: {split / const.physical_constants['Hartree energy in eV'][0]:.2e} hartree")
print(f"Precession period: {period * 1e12:.1f} ps")
print(f"Precession length: {length / 1e3:.1f} um")
print("NEGLECTED EFFECTS")
print(f"Cubic splitting alone, k along [110]: {dress * 1e6:.1f} ueV")
print(f"Combined splitting, larger diagonal: {(split + dress) * 1e6:.1f} ueV")
print(f"Combined splitting, smaller diagonal: {abs(split - dress) * 1e6:.1f} ueV")
print(f"Finite-k and strain correction, eight-band: {100 * finite_correction:.2f} %")
print(f"Kinetic-energy anisotropy, lattice model: {100 * mass_anisotropy:.2f} %")
print(f"[110] stress for this shear: {stress * 1e3:.0f} MPa")
print(f"Accompanying eps_yy - eps_zz: {100 * diag_diff:.3f} %")
print(f"|D/C3|, lattice model: {D_ratio:.4f}")
print(f"Diagonal-strain splitting, k along [100]: {diag_split * 1e6:.2f} ueV")
print(f"Thermal energy kT: {const.k * temperature / const.e * 1e3:.3f} meV")
print(f"Scattering time: {tau * 1e12:.3f} ps")
print(f"Collision broadening hbar/tau: {hbar_eVs / tau * 1e3:.2f} meV")
print(f"Precession angle per scattering time: {split * tau / hbar_eVs:.4f} rad")
print(f"Fermi wavevector times mean free path: {kF * velocity * tau * 1e9:.2f}")
print(f"Donor Bohr radius: {bohr:.1f} nm")
print(f"n^(1/3) times Bohr radius (metallic above about 0.25): {mott:.3f}")
print("tests ok")
```

Output:

```
Invariants, all strains / shear only: 2 / 1
Invariants with inversion / no strain: 0 / 0
LATTICE MODEL (round parameters)
C3: 0.5707 eV nm
D: -0.0000 eV nm
gamma: 0.00853 eV nm^3
Largest shear-tensor misfit / |C3|: 8.3e-10
Largest splitting misfit / (|C3| |k| |e|): 7.3e-04
Largest response, no spin-orbit: 1.8e-14 eV nm
Largest response, identical atoms: 4.0e-10 eV nm
EXAMPLE INPUTS (rough GaAs-like values)
C3: 0.50 eV nm; gamma: 0.025 eV nm^3
Eg: 1.50 eV; Delta: 0.34 eV; P: 1.00 eV nm
Mass: 0.067 m0; relative permittivity: 13
Shear eps_xy: 0.10 %; density: 3.0e+16 cm^-3
Temperature: 4 K; mobility: 5000 cm2/Vs
C11, C12, C44: 120, 55, 60 GPa
EXAMPLE RESULTS
C2 needed in eight-band model: 3.044 eV
C3 from eight-band diagonalization: 0.4999 eV nm
Fermi wavevector: 0.0961 nm^-1
Fermi energy: 5.25 meV
Shear splitting, k along [100]: 48.1 ueV
The same splitting: 1.77e-06 hartree
Precession period: 86.0 ps
Precession length: 14.3 um
NEGLECTED EFFECTS
Cubic splitting alone, k along [110]: 22.2 ueV
Combined splitting, larger diagonal: 70.3 ueV
Combined splitting, smaller diagonal: 25.9 ueV
Finite-k and strain correction, eight-band: -1.05 %
Kinetic-energy anisotropy, lattice model: 1.40 %
[110] stress for this shear: 240 MPa
Accompanying eps_yy - eps_zz: 0.185 %
|D/C3|, lattice model: 0.0000
Diagonal-strain splitting, k along [100]: 0.00 ueV
Thermal energy kT: 0.345 meV
Scattering time: 0.190 ps
Collision broadening hbar/tau: 3.46 meV
Precession angle per scattering time: 0.0139 rad
Fermi wavevector times mean free path: 3.04
Donor Bohr radius: 10.3 nm
n^(1/3) times Bohr radius (metallic above about 0.25): 0.319
tests ok
```
